**Mode sums and phonon coupling in a polar quantum well**

The program tests the static Mori–Ando sum rule, $\sum_m\phi_m\phi_m^*/\omega_m^2=G_\infty-G_0$, where $\phi_m$ is the potential of a normalised mode of frequency $\omega_m$ and $G_\infty$, $G_0$ are the Poisson Green functions with high-frequency and static dielectric constants. It diagonalises a discretised ionic lattice and asserts that the interface frequencies and weights, and the confined, half-space and interface sums, agree with the analytic modes. A direct Poisson solution is compared with the total coupling $K$ averaged over the ground-subband density. Further assertions cover the thin-well and thick-well limits, the equal-ratio condition for $K$ to lie between the bulk values, and a counterexample with $K=0.0226$ where both bulk values are 0.0200. The golden-rule rates are compared with integrals over a broadened delta function. For a 6 nm GaAs well in AlAs, with rough typical parameters, the output gives $K=0.0166$, between 0.0142 (GaAs) and 0.0229 (AlAs). At 150 K the absorption rate from the subband bottom is $5.2\times10^{11}$ s$^{-1}$, below the $6.0\times10^{11}$ s$^{-1}$ found with bulk GaAs phonons. The last part of the output sizes effects that the model neglects.

## Check in Python

```python
# Optical phonons of a polar well (|z| < d/2) between thick polar barriers,
# dielectric continuum model.  Result under test (Mori-Ando sum rule):
#   sum over modes of phi_m(z) phi_m(z') / omega_m^2 = G_inf - G_static,
# where phi_m is the potential of a normalised mode at in-plane wavevector q
# and G is the Green function of -div(eps grad) = 4 pi delta.  Averaged over
# the ground-subband density and divided by 2 pi F / q, it gives a total
# coupling K that tends to kappa = 1/eps_inf - 1/eps_0 of the barrier for
# small q d and of the well for large q d.
# Units: nm, eV (phonon energies), potentials for unit charge with e^2 = 1;
# the factor e^2/(4 pi eps_vacuum) is restored in the scattering rates.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

PI = np.pi
HB2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m_e), eV nm^2
COUL = sc.e / (4 * PI * sc.epsilon_0) * 1e9        # e^2/(4 pi eps), eV nm
HBAR = sc.hbar / sc.e                              # eV s


class Polar:
    def __init__(self, eps_inf, eps_0, lo):
        self.inf, self.st, self.lo = eps_inf, eps_0, lo
        self.to = lo * np.sqrt(eps_inf / eps_0)
        self.kappa = 1 / eps_inf - 1 / eps_0

    def slope(self, w):                            # d eps / d omega
        return (2 * w * self.inf * (self.lo**2 - self.to**2)
                / (w**2 - self.to**2)**2)


GAAS = Polar(10.9, 12.9, 0.0362)                   # rough typical values
ALAS = Polar(8.2, 10.1, 0.0500)
WIDTH, MASS, TEMP = 6.0, 0.067, 150.0
KT = sc.k * TEMP / sc.e


def interface_modes(q, d, even=True, a=GAAS, b=ALAS):
    """Energies and weights phi^2/omega^2 at the interface, two branches."""
    t = np.tanh(q * d / 2)
    t = t if even else 1 / t
    poly = (a.inf * t * np.poly([a.lo**2, b.to**2])
            + b.inf * np.poly([b.lo**2, a.to**2]))
    w = np.sqrt(np.sort(np.roots(poly).real))
    return w, 4 * PI / (q * w * (a.slope(w) * t + b.slope(w)))


def mode_kernels(z, zp, q, d, a=GAAS, b=ALAS):
    """Closed sums of phi phi'/omega^2: confined, half-space, interface."""
    h = q * d / 2
    t = np.tanh(h)
    free = np.exp(-q * abs(z - zp))
    inside = (abs(z) <= d / 2) & (abs(zp) <= d / 2)
    conf = free - np.exp(-h) * (np.cosh(q*z) * np.cosh(q*zp) / np.cosh(h)
                                + np.sinh(q*z) * np.sinh(q*zp) / np.sinh(h))
    conf = np.where(inside, a.kappa * conf, 0)
    same = (abs(z) > d / 2) & (abs(zp) > d / 2) & (z * zp > 0)
    half = np.where(same, b.kappa * (free - np.exp(-q*(abs(z)+abs(zp)-d))), 0)

    def profile(x, even):
        tail = np.exp(-q * (abs(x) - d / 2))
        if even:
            return np.where(abs(x) <= d/2, np.cosh(q*x) / np.cosh(h), tail)
        return np.where(abs(x) <= d/2, np.sinh(q*x) / np.sinh(h),
                        np.sign(x) * tail)
    inter = 0
    for even, r in ((True, t), (False, 1 / t)):
        amp = 1 / (a.inf * r + b.inf) - 1 / (a.st * r + b.st)
        inter = inter + amp * profile(z, even) * profile(zp, even)
    return [2 * PI / q * part for part in (conf, half, inter)]


def projected(q, d, a=GAAS, b=ALAS):
    """F, J, Y, kappa_I and K for the density (2/d) cos^2(pi z/d)."""
    Q = q * d
    t = np.tanh(Q / 2)
    P = 8 * PI**2 / (Q * (Q**2 + 4 * PI**2))
    J = P * t
    F = 2 / Q + Q / (Q**2 + 4 * PI**2) - P**2 * t / (1 + t)
    Y = J**2 / ((1 + t) * F)
    k_int = (1 + t) * (1 / (a.inf*t + b.inf) - 1 / (a.st*t + b.st))
    return F, J, Y, k_int, (1 - Y) * a.kappa + Y * k_int


# ---- independent road: discretised lattice and Poisson problems in z ----
def grid_operators(q, d, step=0.2, box=33.0):
    n = int(round(2 * box / step))
    nodes = -box + step * np.arange(n + 1)
    mid = (nodes[1:] + nodes[:-1]) / 2
    left, right = np.eye(n, n + 1), np.eye(n, n + 1, 1)
    grad = np.vstack([(right - left) / step, q * (right + left) / 2])
    grad = np.sqrt(step) * grad[:, 1:-1]           # phi = 0 at the box ends
    in_well = np.tile(abs(mid) < d / 2, 2)
    return nodes[1:-1], grad, in_well


def poisson_difference(q, d, a, b):
    """G_inf - G_static by direct solution of the Poisson equation."""
    z, grad, in_well = grid_operators(q, d)
    greens = []
    for ew, eb in ((a.inf, b.inf), (a.st, b.st)):
        eps = np.where(in_well, ew, eb)
        greens.append(4 * PI * np.linalg.inv(grad.T @ (eps[:, None] * grad)))
    return z, greens[0] - greens[1]


def cos2(z, d):
    return np.where(abs(z) < d / 2, 2 / d * np.cos(PI * z / d)**2, 0)


q_conf = np.sqrt(GAAS.lo * MASS / HB2)             # subband bottom, absorption
z, grad, in_well = grid_operators(q_conf, WIDTH)
eps_inf = np.where(in_well, GAAS.inf, ALAS.inf)
eps_st = np.where(in_well, GAAS.st, ALAS.st)
w_to = np.where(in_well, GAAS.to, ALAS.to)
gamma = np.sqrt(eps_st - eps_inf) * w_to
a_inv = np.linalg.inv(grad.T @ (eps_inf[:, None] * grad))
coupling = gamma[:, None] * grad
dyn = np.diag(w_to**2) + coupling @ a_inv @ coupling.T
w2, vec = np.linalg.eigh((dyn + dyn.T) / 2)
w_num = np.sqrt(w2)
phi = np.sqrt(4 * PI) * a_inv @ coupling.T @ vec / w_num   # phi_m/omega_m


def near(x):
    return abs(w_num - x) < 1e-8


is_conf, is_half = near(GAAS.lo), near(ALAS.lo)
is_trans = near(GAAS.to) | near(ALAS.to)
is_int = ~(is_conf | is_half | is_trans)
assert is_int.sum() == 4                           # four interface branches
assert abs(phi[:, is_trans]).max() < 1e-5          # transverse: no potential
w_even, s_even = interface_modes(q_conf, WIDTH, True)
w_odd, s_odd = interface_modes(q_conf, WIDTH, False)
w_all, s_all = np.append(w_even, w_odd), np.append(s_even, s_odd)
order = np.argsort(w_all)
edge = np.argmin(abs(z - WIDTH / 2))
assert np.allclose(w_num[is_int], w_all[order], rtol=0, atol=2e-6)
assert np.allclose(phi[edge, is_int]**2, s_all[order], rtol=3e-3)

# grouped mode sums against the closed kernels, away from the box ends
core = abs(z) < 15
zc = z[core]
kernels = mode_kernels(zc[:, None], zc[None, :], q_conf, WIDTH)
for group, kernel in zip((is_conf, is_half, is_int), kernels):
    part = phi[core][:, group]
    assert abs(part @ part.T - kernel).max() < 3e-3 * abs(kernel).max()
# the sum rule itself: analytic modes against the direct Poisson solution
zp_, diff = poisson_difference(q_conf, WIDTH, GAAS, ALAS)
assert abs(diff[np.ix_(core, core)] - sum(kernels)).max() < 3e-3*diff.max()

# projected coupling against the Poisson solution, several q d
for q, d in ((q_conf, 6.0), (0.25, 2.0), (0.4, 12.0)):
    zz, dg = poisson_difference(q, d, GAAS, ALAS)
    rho = 0.2 * cos2(zz, d)
    F, J, Y, k_int, K = projected(q, d)
    assert abs(rho @ dg @ rho / (2*PI*F/q*K) - 1) < 5e-3
# F and J by quadrature
F, J, Y, k_int, K = projected(q_conf, WIDTH)
fine = (np.arange(1200) + 0.5) * WIDTH / 1200 - WIDTH / 2
rho = cos2(fine, WIDTH) * WIDTH / 1200
assert abs(rho @ np.exp(-q_conf*abs(fine[:, None]-fine)) @ rho - F) < 1e-5
assert abs(rho @ np.cosh(q_conf*fine)/np.cosh(q_conf*WIDTH/2) - J) < 1e-5


def confined_strength(q):
    F, J, Y, _, _ = projected(q, WIDTH)
    return 2 * PI * GAAS.kappa / q * F * (1 - Y)


# explicit sum over the confined sine modes
each = []
for n in range(1, 40):
    overlap = rho @ np.sin(n * PI * (fine / WIDTH + 0.5))
    each.append(8 * PI * GAAS.kappa * overlap**2
                / (WIDTH * ((n * PI / WIDTH)**2 + q_conf**2)))
assert abs(sum(each) / confined_strength(q_conf) - 1) < 1e-4

# limits, betweenness for this pair, and for equal ratios eps_0/eps_inf
assert abs(projected(1e-3, 1.0)[4] / ALAS.kappa - 1) < 5e-3
assert abs(projected(100.0, 1.0)[4] / GAAS.kappa - 1) < 1e-4
scan = projected(np.geomspace(0.01, 50, 300), 1.0)[4]
assert scan.min() > GAAS.kappa and scan.max() < ALAS.kappa
rng = np.random.default_rng(1)
for e1, e2, ratio in rng.uniform([2, 2, 1.05], [15, 15, 3], (200, 3)):
    m1, m2 = Polar(e1, e1*ratio, 0.04), Polar(e2, e2*ratio, 0.05)
    ks = projected(np.geomspace(0.05, 20, 40), 1.0, m1, m2)[4]
    lo, hi = sorted((m1.kappa, m2.kappa))
    assert ks.min() > lo - 1e-9 and ks.max() < hi + 1e-9
# counterexample: equal bulk values, larger total in between
c1 = Polar(10.0, 12.5, 0.04)
c2 = Polar(4.0, 1 / (1 / 4.0 - c1.kappa), 0.05)
zz, dg = poisson_difference(0.25, 6.0, c1, c2)
rho_c = 0.2 * cos2(zz, 6.0)
K_counter = rho_c @ dg @ rho_c / (2*PI*projected(0.25, 6.0)[0] / 0.25)
assert K_counter > 1.08 * c1.kappa


# ---- absorption rates from the subband bottom ----
def bose(w):
    return 1 / np.expm1(w / KT)


def absorption_rate(omega, strength):
    def gap(q):
        return HB2 / MASS * q**2 - omega(q)
    q = brentq(gap, 0.05, 1.0)
    slope = (gap(q + 1e-4) - gap(q - 1e-4)) / 2e-4
    g2 = COUL * omega(q) / 2 * strength(q)
    rate = bose(omega(q)) * g2 * q / abs(slope) / HBAR
    qs = np.linspace(q - 0.02, q + 0.02, 801)      # broadened delta function
    sig = 5e-4
    f = [x * bose(omega(x)) * COUL * omega(x) / 2 * strength(x)
         * np.exp(-gap(x)**2 / (2*sig**2)) / (sig*np.sqrt(2*PI)) for x in qs]
    assert abs(sum(f) * (qs[1] - qs[0]) / HBAR / rate - 1) < 2e-3
    return q, rate


branches = [(lambda q: GAAS.lo, confined_strength)]
for j in (0, 1):
    branches.append((lambda q, j=j: interface_modes(q, WIDTH)[0][j],
                     lambda q, j=j: interface_modes(q, WIDTH)[1][j]
                     * projected(q, WIDTH)[1]**2))
results = [absorption_rate(*br) for br in branches]
total_rate = sum(r for _, r in results)
bulk = [absorption_rate(lambda q, m=m: m.lo, lambda q, m=m:
                        2*PI*m.kappa/q*projected(q, WIDTH)[0])[1]
        for m in (GAAS, ALAS)]
mobility = sc.e / (MASS * sc.m_e * total_rate) * 1e4


def out_rate(energy):
    """Absorption rate at a given in-plane energy, averaged over angle."""
    k, total = np.sqrt(energy * MASS / HB2), 0
    for (omega, strength), (q0, _) in zip(branches, results):
        w = omega(q0)
        kf = np.sqrt((energy + w) * MASS / HB2)
        ang = (np.arange(60) + 0.5) * PI / 60
        qs = np.sqrt(k**2 + kf**2 - 2 * k * kf * np.cos(ang))
        mean = np.mean([strength(x) for x in qs])
        total += bose(w) * COUL * w / 2 * mean * MASS / (2 * HB2) / HBAR
    return total


assert abs(out_rate(0.0) / total_rate - 1) < 0.03  # branch dispersion is weak

# ---- sizes of neglected effects (rough typical inputs) ----
V0, M_BAR, X_OFF, M_X, W_BAR = 1.0, 0.15, 0.20, 0.34, 10.0
NS, ALPHA, DEF_POT, RHO, SOUND = 3e10, 0.6, 7.0, 5300.0, 5200.0
LO_DROP, LATTICE = 6.0, 0.565                      # meV, nm


def decay(k):
    return np.sqrt((V0 - HB2 / MASS * k**2) * M_BAR / HB2)


k1 = brentq(lambda k: k*np.tan(k*WIDTH/2) - decay(k)*MASS/M_BAR,
            1e-3, PI/WIDTH - 1e-9)
k2 = brentq(lambda k: -k/np.tan(k*WIDTH/2) - decay(k)*MASS/M_BAR,
            PI/WIDTH + 1e-9, 2*PI/WIDTH - 1e-9)
E1, E2 = HB2 / MASS * k1**2, HB2 / MASS * k2**2
dz = 0.01
zf = (np.arange(1600) + 0.5) * dz - 8
inw = abs(zf) < WIDTH / 2
chi = np.where(inw, np.cos(k1*zf), np.cos(k1*WIDTH/2)
               * np.exp(-decay(k1) * (abs(zf) - WIDTH/2)))
norm = np.sum(chi**2) * dz
dchi = np.where(inw, k1*np.sin(k1*zf), decay(k1)*chi)
e_mean = np.sum(HB2/np.where(inw, MASS, M_BAR)*dchi**2
                + np.where(inw, 0, V0)*chi**2) * dz / norm
assert abs(e_mean - E1) < 1e-4
dens = chi**2 * dz / norm
parts = [dens @ kern @ dens for kern in
         mode_kernels(zf[:, None], zf[None, :], q_conf, WIDTH)]
S_inf = 2 * PI * F / q_conf * K
acoustic = ((DEF_POT*sc.e)**2 * MASS*sc.m_e * sc.k*TEMP * 1.5/(WIDTH*1e-9)
            / (sc.hbar**3 * RHO * SOUND**2))
states = MASS * KT / (2 * PI * HB2)                # thermal states, nm^-2
n_nm = NS * 1e-14
q_screen = 2 * PI * COUL * n_nm / (GAAS.st * KT)
x_ratio = (3 * 2 * (M_X*KT/(4*PI*HB2))**1.5 * 2*W_BAR
           * np.exp(-(X_OFF - E1)/KT) / states)
bend = LO_DROP * np.sin(PI/2 * LATTICE/(2*WIDTH))**2

print(f"well {WIDTH} nm, mass {MASS} m_e, T {TEMP} K, kT {KT*1e3:.2f} meV")
for name, m in (("GaAs", GAAS), ("AlAs", ALAS)):
    print(f"{name}: eps_inf {m.inf}, eps_0 {m.st}, LO {m.lo*1e3:.1f} meV, "
          f"TO {m.to*1e3:.2f} meV, kappa {m.kappa:.5f}")
print(f"q (confined absorption) {q_conf:.4f} 1/nm, qd {q_conf*WIDTH:.3f}, "
      f"t {np.tanh(q_conf*WIDTH/2):.4f}")
print("even interface energies (meV):", np.round(w_even*1e3, 2))
print("odd interface energies (meV):", np.round(w_odd*1e3, 2))
print("lattice diagonalisation (meV):", np.round(w_num[is_int]*1e3, 2))
print(f"F {F:.4f}, J {J:.4f}, Y {Y:.4f}, kappa_I {k_int:.5f}, K {K:.5f}")
print(f"confined share of K {(1-Y)*GAAS.kappa/K*100:.1f} %, "
      f"interface share {Y*k_int/K*100:.1f} %")
print("even interface branch shares of K (%):",
      np.round(s_even * J**2 / S_inf * 100, 1))
print(f"n=1 part of the confined sum {each[0]/sum(each)*100:.2f} %")
for Q in (0.1, 0.5, 1.0, 2.0, 5.0, 10.0, 30.0):
    r = projected(Q, 1.0)
    print(f"qd {Q:5.1f}: Y {r[2]:.5f}, kappa_I {r[3]:.5f}, K {r[4]:.5f}")
print(f"counterexample well: eps_inf {c1.inf}, eps_0 {c1.st}")
print(f"counterexample barrier: eps_inf {c2.inf}, eps_0 {c2.st:.4f}")
print(f"both kappa {c1.kappa:.5f}, K at qd 1.5 {K_counter:.5f}")
for name, (br, (q0, r)) in zip(("confined", "interface low",
                                "interface high"), zip(branches, results)):
    print(f"{name}: {br[0](q0)*1e3:.2f} meV, q {q0:.4f} 1/nm, "
          f"N {bose(br[0](q0)):.4f}, rate {r:.3e} 1/s")
print(f"total absorption rate {total_rate:.3e} 1/s")
print(f"with bulk GaAs phonons {bulk[0]:.3e} 1/s")
print(f"with bulk AlAs phonons {bulk[1]:.3e} 1/s")
print(f"band-bottom optical mobility {mobility:.3e} cm2/Vs")
print("NEGLECTED EFFECTS")
print(f"barrier {V0} eV, barrier mass {M_BAR} m_e: E1 {E1*1e3:.1f} meV, "
      f"E2-E1 {(E2-E1)*1e3:.0f} meV")
print(f"probability in barriers {dens[~inw].sum()*100:.2f} %")
print(f"total coupling, finite/infinite barrier {sum(parts)/S_inf:.4f}")
print(f"half-space share {parts[1]/sum(parts)*100:.4f} %")
print(f"nonparabolicity {ALPHA} 1/eV: mass rise {2*ALPHA*E1*100:.1f} %")
print(f"density {NS:.0e} 1/cm2: filling n/(thermal states) "
      f"{n_nm/states:.3f}")
print(f"screening wavevector / q {q_screen/q_conf:.3f}")
print(f"acoustic inputs: {DEF_POT} eV, {RHO} kg/m3, {SOUND} m/s")
print(f"acoustic rate {acoustic:.2e} 1/s, mobility with it "
      f"{mobility*total_rate/(total_rate+acoustic):.2e} cm2/Vs")
print(f"electrons able to emit {np.exp(-GAAS.lo/KT)*100:.1f} %")
print(f"absorption rate at energy kT / at bottom "
      f"{out_rate(KT)/out_rate(0.0):.3f}")
print(f"second subband Boltzmann factor {np.exp(-(E2-E1)/KT):.1e}")
print(f"X valleys: offset {X_OFF} eV, mass {M_X} m_e, barriers {W_BAR} nm")
print(f"electrons in X valleys / in well {x_ratio:.4f}")
print(f"finite barrier thickness, total coupling only: order exp(-2qw) {np.exp(-2*q_conf*W_BAR):.4f}")
print(f"LO bending {LO_DROP} meV, lattice {LATTICE} nm: "
      f"n=1 shift {bend:.3f} meV")
print("all good")
```

Printed output:

```
well 6.0 nm, mass 0.067 m_e, T 150.0 K, kT 12.93 meV
GaAs: eps_inf 10.9, eps_0 12.9, LO 36.2 meV, TO 33.28 meV, kappa 0.01422
AlAs: eps_inf 8.2, eps_0 10.1, LO 50.0 meV, TO 45.05 meV, kappa 0.02294
q (confined absorption) 0.2523 1/nm, qd 1.514, t 0.6393
even interface energies (meV): [34.34 48.01]
odd interface energies (meV): [34.97 46.95]
lattice diagonalisation (meV): [34.34 34.97 46.95 48.01]
F 0.7494, J 0.7982, Y 0.5187, kappa_I 0.01872, K 0.01656
confined share of K 41.3 %, interface share 58.7 %
even interface branch shares of K (%): [15.6 43.1]
n=1 part of the confined sum 99.46 %
qd   0.1: Y 0.97009, kappa_I 0.02235, K 0.02211
qd   0.5: Y 0.84181, kappa_I 0.02064, K 0.01963
qd   1.0: Y 0.67593, kappa_I 0.01942, K 0.01774
qd   2.0: Y 0.39368, kappa_I 0.01834, K 0.01584
qd   5.0: Y 0.06564, kappa_I 0.01778, K 0.01446
qd  10.0: Y 0.00593, kappa_I 0.01776, K 0.01424
qd  30.0: Y 0.00004, kappa_I 0.01776, K 0.01422
counterexample well: eps_inf 10.0, eps_0 12.5
counterexample barrier: eps_inf 4.0, eps_0 4.3478
both kappa 0.02000, K at qd 1.5 0.02256
confined: 36.20 meV, q 0.2523 1/nm, N 0.0647, rate 2.878e+11 1/s
interface low: 34.33 meV, q 0.2457 1/nm, N 0.0756, rate 1.263e+11 1/s
interface high: 47.91 meV, q 0.2902 1/nm, N 0.0252, rate 1.088e+11 1/s
total absorption rate 5.230e+11 1/s
with bulk GaAs phonons 5.980e+11 1/s
with bulk AlAs phonons 3.571e+11 1/s
band-bottom optical mobility 5.020e+04 cm2/Vs
NEGLECTED EFFECTS
barrier 1.0 eV, barrier mass 0.15 m_e: E1 83.2 meV, E2-E1 257 meV
probability in barriers 2.18 %
total coupling, finite/infinite barrier 0.9346
half-space share 0.0028 %
nonparabolicity 0.6 1/eV: mass rise 10.0 %
density 3e+10 1/cm2: filling n/(thermal states) 0.083
screening wavevector / q 0.065
acoustic inputs: 7.0 eV, 5300.0 kg/m3, 5200.0 m/s
acoustic rate 2.36e+11 1/s, mobility with it 3.46e+04 cm2/Vs
electrons able to emit 6.1 %
absorption rate at energy kT / at bottom 0.909
second subband Boltzmann factor 2.3e-09
X valleys: offset 0.2 eV, mass 0.34 m_e, barriers 10.0 nm
electrons in X valleys / in well 0.0035
finite barrier thickness, total coupling only: order exp(-2qw) 0.0064
LO bending 6.0 meV, lattice 0.565 nm: n=1 shift 0.033 meV
all good
```
